Conductance area of an irradiated Si/SiO₂ interface

PROBLEM

I take a model n-type Si/SiO₂ capacitor after irradiation, at T = 300 K and fixed bias. Its oxide charge varies from place to place, and the surface potential varies with it. The parallel conductance per unit area Gp is that of the silicon branch, with the series oxide capacitance already removed. The made-up reading is the area under Gp/ω against ln ω between ν₁ = 100 Hz and ν₂ = 1 MHz:

A_w = 100 nF/cm².

For the spread I assume a Gaussian surface potential with standard deviation σψ = 75 mV. At its mean the capture time is τₘ, for which I assume 0.05 ms.

I want:
(a) a lower bound on the interface trap density D that needs neither σψ nor τₘ;
(b) D itself within the Gaussian model;
(c) the density I would infer from the peak of Gp/ω if I ignored the fluctuations.

Conventions: ω = 2πν, time factor exp(iωt), q > 0, and D counts traps per area and energy. The surface potential ψ is measured from the neutral bulk and is positive for downward band bending.

Premises: the traps exchange electrons with the conduction band alone, and the electrons are nondegenerate. D and the capture coefficient c are the same in all patches and at all contributing energies, and I extend the energy integral until the occupancy runs from 1 to 0. The patches act in parallel under a common small signal δψ, without lateral current. I apply this law over the whole Gaussian.

SOLUTION

1. One patch

A trap with occupancy f obeys

df/dt = c n (1 − f) − e f,

where n is the surface electron density and e the emission rate. Equilibrium fixes e = c n (1 − f₀)/f₀. With τ = 1/(c n) and δn/n = q δψ/(kT), the linearised equation is

iω δf = (1 − f₀) q δψ/(kT τ) − δf/(f₀ τ),

so

δf = f₀(1 − f₀) (q δψ/kT) / (1 + iω f₀ τ).

The traps in dE contribute the admittance iω q D dE δf/δψ. Since f₀(1 − f₀) dE/(kT) = −df₀, the sum over energy becomes an integral over occupancy:

Y = iω q² D ∫₀¹ df / (1 + iωτ f).

Its real part divided by ω, with x = ωτ, is

Gp/ω = q² D ∫₀¹ x f/(1 + x² f²) df = q² D g(x), where g(x) = ln(1 + x²)/(2x).

The depletion capacitance lies in parallel and adds nothing to the real part.

2. Area of one patch

Because d ln ω = dx/x at fixed τ, I need the integral of g(x)/x. Differentiation confirms the antiderivative

Φ(x) = arctan x − ln(1 + x²)/(2x), dΦ/dx = ln(1 + x²)/(2x²) = g(x)/x.

Φ vanishes as x → 0 and tends to π/2 as x → ∞. The full area of one patch is therefore (π/2) q² D, whatever its τ.

3. Many patches

The electron density follows n ∝ exp(qψ/kT), so a patch has τ = τₘ exp(u) with u = −q(ψ − ψₘ)/(kT), where ψₘ is the mean of ψ. For a normalised distribution P(u) that does not depend on ω,

Gp/ω = q² D ∫ P(u) g(ωτₘ eᵘ) du.

The integrand is nonnegative, so by Tonelli's theorem I may integrate over ln ω first. The factor eᵘ merely shifts ln ω, and each patch again gives π/2:

∫ (Gp/ω) d ln ω = (π/2) q² D ∫ P(u) du = (π/2) q² D, for ω from 0 to ∞.

This is the area sum rule. The shape of P has dropped out.

Units: q² D has the unit C²/(J cm²) = F/cm², and ln ω adds none. A density quoted per eV is converted to one per joule before it enters.

4. Part (a): the bound

Gp/ω is nowhere negative, so the window area cannot exceed the full area. Hence

D ≥ (2/π) A_w/q² = 3.97 × 10¹¹ eV⁻¹ cm⁻².

Neither assumed parameter enters here.

5. Part (b): completing the area

The Gaussian in u has zero mean and standard deviation

s = qσψ/(kT) = 2.90.

The window limits are

x₁ = 2πν₁τₘ = 0.0314 and x₂ = 2πν₂τₘ = 314.

The window holds the fraction

φ = (2/π) ∫ P(u) [Φ(x₂eᵘ) − Φ(x₁eᵘ)] du = 0.821

of the full area. The completed area is

A = A_w/φ = 122 nF/cm²,

and the sum rule gives

D = (2/π) A/q² = 4.84 × 10¹¹ eV⁻¹ cm⁻².

The sum rule itself needs no distribution. The assumed σψ and τₘ enter through φ, because the reading stops at finite frequencies.

6. Part (c): what the peak would say

Without fluctuations, the peak of g satisfies

2x²/(1 + x²) = ln(1 + x²),

which gives x₀ = 1.980 and g(x₀) = 0.4024.

With fluctuations I maximise the average of g(ωτₘeᵘ) over u. At the maximum its derivative with respect to ln ω vanishes, which requires

⟨x/(1 + x²)⟩ = ⟨ln(1 + x²)/(2x)⟩, with x = ωτₘeᵘ.

The maximum of the average is h = 0.1843, at ν = 8.05 kHz. The peak height in the model is

q² D h = 14.3 nF/cm².

If I divided this height by q² g(x₀), as for a uniform surface, I would report

D_peak = D h/g(x₀) = 2.22 × 10¹¹ eV⁻¹ cm⁻²,

which is 0.458 times the density found from the area. An average of g cannot exceed its maximum, so ignoring the fluctuations cannot raise the inferred density.

RESULTS

(a) D ≥ 3.97 × 10¹¹ eV⁻¹ cm⁻², from the window area without a model of the spread.
(b) D = 4.84 × 10¹¹ eV⁻¹ cm⁻², for the assumed Gaussian and capture time.
(c) D_peak = 2.22 × 10¹¹ eV⁻¹ cm⁻², from the same model spectrum read as if the surface were uniform.

The spread lowers the peak and leaves the full area at (π/2) q² D.